# The field that balances wall tension in a circular bubble domain: a program that tests the result

```python
"""Balance field of a circular bubble domain in a perpendicular film.

Result under test: B = sigma / (2 M R), with B = mu0*H parallel to the
magnetization inside the bubble, and dipolar fields neglected.
  sigma  wall energy per area      M  magnetization     R  bubble radius
  t      film thickness            A  exchange stiffness
  K      effective anisotropy, including the local demagnetizing energy
  Delta  wall width parameter, sqrt(A/K)
The law is tested against the full radial micromagnetic equation and against
the integrated energy of a smooth bubble. The neglected non-local dipolar
effect is found from a current loop and from a spectral energy, both for a
fixed wall width and a film without edges.
"""
import numpy as np
from scipy.constants import mu_0, k as k_B, e as charge
from scipy.integrate import solve_bvp, trapezoid
from scipy.special import j1

sigma, M, R = 5e-3, 1e6, 1e-6
t, A = 1e-9, 15e-12
B_pin, T = 1e-3, 300.0
K = sigma**2 / (16 * A)
Delta = np.sqrt(A / K)


def balance_field(radius):
    return sigma / (2 * M * radius)


def micromagnetic_field(radius):
    """Field, found as an unknown, that holds a stationary bubble.

    Lengths are in units of Delta. The polar angle is 0 at the centre, pi far
    outside and pi/2 at the radius. Inner and outer halves are solved together.
    """
    rho0 = radius / Delta

    def rhs(x, y, p):
        inner, outer = rho0 - x, rho0 + x
        torque_in = (0.5 * np.sin(2 * y[0]) * (1 + 1 / inner**2)
                     + p[0] * np.sin(y[0]))
        torque_out = (0.5 * np.sin(2 * y[2]) * (1 + 1 / outer**2)
                      + p[0] * np.sin(y[2]))
        return np.vstack([y[1], y[1] / inner + torque_in,
                          y[3], -y[3] / outer + torque_out])

    def ends(ya, yb, p):
        return np.array([ya[0] - np.pi / 2, ya[2] - np.pi / 2,
                         ya[1] + ya[3], yb[0], yb[2] - np.pi])

    x = np.linspace(0, 15, 301)
    guess = np.vstack([2 * np.arctan(np.exp(-x)), -1 / np.cosh(x),
                       2 * np.arctan(np.exp(x)), 1 / np.cosh(x)])
    sol = solve_bvp(rhs, ends, x, guess, p=[0.0], tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    return sol.p[0] * 2 * K / M


# Test 1: size and radius dependence of the balance field.
# The allowed deviation is the curvature correction, of order (Delta/R)^2.
radii_test = [0.25e-6, 0.5e-6, 1e-6]
fields_test = [micromagnetic_field(r) for r in radii_test]
for r, field in zip(radii_test, fields_test):
    assert abs(field / balance_field(r) - 1) < 5 * (Delta / r)**2


def smooth_bubble_energy(radius, field):
    """Energy relative to the film without a bubble, by radial quadrature."""
    r = np.linspace(1e-10, 2.5e-6, 12001)
    x = (r - radius) / Delta
    sin2 = 1 / np.cosh(x)**2
    density = (A * sin2 * (1 / Delta**2 + 1 / r**2) + K * sin2
               - M * field * (1 - np.tanh(x)))
    return 2 * np.pi * t * trapezoid(r * density, r)


# Test 2: the balance is an energy maximum, with barrier pi*R*t*sigma.
B = balance_field(R)
radii = np.linspace(0.5e-6, 1.5e-6, 201)
energies = np.array([smooth_bubble_energy(r, B) for r in radii])
top = int(np.argmax(energies))
assert 0 < top < len(radii) - 1
assert abs(radii[top] / R - 1) < 0.011
barrier = np.pi * R * t * sigma
assert abs(energies[top] / barrier - 1) < 2e-3

# Test 3: with the field reversed, energy rises with radius: only collapse.
reversed_energies = [smooth_bubble_energy(r, -B) for r in radii]
assert np.all(np.diff(reversed_energies) > 0)


def mean_wall_distance():
    """Geometric mean distance of the current distribution in the wall."""
    x = np.linspace(-10 * Delta, 10 * Delta, 2001)
    dx = x[1] - x[0]
    profile = 1 / np.cosh(x / Delta)**2
    profile /= profile.sum() * dx
    pair_density = np.correlate(profile, profile, mode="full") * dx
    u = (np.arange(len(pair_density)) - (len(x) - 1)) * dx
    v = (np.arange(200) + 0.5) / 200
    log_distance = 0.5 * np.log(u[:, None]**2 + (v[None, :] * t)**2)
    weight_v = 2 * (1 - v) / 200
    return np.exp(np.sum(pair_density * dx * (log_distance @ weight_v)))


a = mean_wall_distance()


def dipolar_field(radius):
    """Equivalent outward field from the self-inductance of the wall loop."""
    return mu_0 * M * t / (2 * np.pi * radius) * (np.log(8 * radius / a) - 1)


def spectral_dipolar_energy(radius):
    """Non-local magnetostatic energy from the Fourier-transformed bubble."""
    q = np.linspace(1e-3 / R, 12 / Delta, 200001)
    s = np.pi * q * Delta / 2
    smoothing = (s / np.sinh(s))**2
    nonlocal_part = 1 + np.expm1(-q * t) / (q * t)
    integral = trapezoid(j1(q * radius)**2 / q * smoothing * nonlocal_part, q)
    return -4 * np.pi * mu_0 * M**2 * t * radius**2 * integral


def spectral_dipolar_field(radius):
    step = 0.01 * radius
    slope = (spectral_dipolar_energy(radius + step)
             - spectral_dipolar_energy(radius - step)) / (2 * step)
    return -slope / (4 * np.pi * radius * t * M)


# Test 4: loop and spectral results agree in sign and size.
# One percent allows for wall curvature and the finite-difference step.
for r in (0.5e-6, 1e-6):
    assert abs(spectral_dipolar_field(r) / dipolar_field(r) - 1) < 0.01

B_dip = dipolar_field(R)
R_small = 0.25e-6
R_low = sigma / (2 * M * (B + B_pin))
R_high = sigma / (2 * M * (B - B_pin))

print("INPUTS")
print(f"wall energy = {sigma*1e3:.1f} mJ/m2")
print(f"magnetization = {M:.1e} A/m")
print(f"bubble radius = {R*1e6:.2f} um")
print(f"film thickness = {t*1e9:.1f} nm")
print(f"exchange stiffness = {A*1e12:.1f} pJ/m")
print(f"wall propagation field = {B_pin*1e3:.1f} mT")
print(f"temperature = {T:.0f} K")
print("BALANCE WITHOUT DIPOLAR FIELDS")
print(f"inward wall pressure sigma/R = {sigma/R:.1f} Pa")
print(f"outward field pressure 2MB = {2*M*B:.1f} Pa")
print(f"balance field B = {B*1e3:.3f} mT")
print(f"same field as H = {B/mu_0/1e3:.3f} kA/m")
print(f"energy barrier = {barrier/charge:.1f} eV")
print(f"barrier / thermal energy = {barrier/(k_B*T):.0f}")
print(f"radius of maximum of integrated energy = {radii[top]*1e6:.3f} um")
print(f"integrated energy at maximum = {energies[top]/charge:.1f} eV")
print("THIN-WALL CHECK")
print(f"effective anisotropy K = {K/1e3:.1f} kJ/m3")
print(f"wall width parameter Delta = {Delta*1e9:.1f} nm")
print(f"Delta/R = {Delta/R:.4f}")
for r, field in zip(radii_test, fields_test):
    print(f"R = {r*1e6:.2f} um: micromagnetic B = {field*1e3:.4f} mT, "
          f"formula B = {balance_field(r)*1e3:.4f} mT")
print("NEGLECTED EFFECTS")
print(f"mean distance a in wall = {a*1e9:.2f} nm")
print(f"dipolar equivalent field, loop = {B_dip*1e3:.3f} mT")
print(f"dipolar equivalent field, spectral = "
      f"{spectral_dipolar_field(R)*1e3:.3f} mT")
print(f"dipolar / tension field at 1 um = {B_dip/B:.3f}")
print(f"dipolar / tension field at 0.25 um = "
      f"{dipolar_field(R_small)/balance_field(R_small):.3f}")
print(f"balance field with dipolar part = {(B-B_dip)*1e3:.3f} mT")
print(f"smallest radius pinned at B without dipolar fields = {R_low*1e6:.3f} um")
print(f"largest radius pinned at B without dipolar fields = {R_high*1e6:.3f} um")
print("tests ok")
```

Printed output:

```
INPUTS
wall energy = 5.0 mJ/m2
magnetization = 1.0e+06 A/m
bubble radius = 1.00 um
film thickness = 1.0 nm
exchange stiffness = 15.0 pJ/m
wall propagation field = 1.0 mT
temperature = 300 K
BALANCE WITHOUT DIPOLAR FIELDS
inward wall pressure sigma/R = 5000.0 Pa
outward field pressure 2MB = 5000.0 Pa
balance field B = 2.500 mT
same field as H = 1.989 kA/m
energy barrier = 98.0 eV
barrier / thermal energy = 3792
radius of maximum of integrated energy = 1.000 um
integrated energy at maximum = 98.0 eV
THIN-WALL CHECK
effective anisotropy K = 104.2 kJ/m3
wall width parameter Delta = 12.0 nm
Delta/R = 0.0120
R = 0.25 um: micromagnetic B = 9.9884 mT, formula B = 10.0000 mT
R = 0.50 um: micromagnetic B = 4.9986 mT, formula B = 5.0000 mT
R = 1.00 um: micromagnetic B = 2.4998 mT, formula B = 2.5000 mT
NEGLECTED EFFECTS
mean distance a in wall = 8.01 nm
dipolar equivalent field, loop = 1.181 mT
dipolar equivalent field, spectral = 1.181 mT
dipolar / tension field at 1 um = 0.473
dipolar / tension field at 0.25 um = 0.362
balance field with dipolar part = 1.319 mT
smallest radius pinned at B without dipolar fields = 0.714 um
largest radius pinned at B without dipolar fields = 1.667 um
tests ok
```
